Dear colleague,

A hole that enters your nanowire raises the barrier for the holes that follow it. The noise at your drain contact is therefore smaller or larger than the noise of the injection itself. Below I derive by how much, first for each injected state and then for the sum over all states, and I finish with numbers for a germanium wire with one subband.

## 1. Premises and conventions

I count energy as hole energy, so that a positive potential raises it. The elementary charge is $q>0$, and currents are magnitudes. Spectral densities are one-sided. Capacitances and hole densities are per unit length of wire.

1. **Barrier.** The top of the barrier is a plateau with subband edge $U$. A hole of total energy $E$ has kinetic energy $\varepsilon=E-U$ there and velocity $v(\varepsilon)>0$ towards the drain, with $v=\hbar^{-1}d\varepsilon/dk$. The subband has degeneracy $g$.
2. **Ridge.** At the source end of the plateau stands a short ridge of height $\varepsilon_c>0$ above the plateau. It moves rigidly with $U$, and its own charge is left out of the model. Holes with $\varepsilon>\varepsilon_c$ pass with probability one; the others are reflected before they reach the plateau. Section 6 shows why the sum over states needs $\varepsilon_c>0$.
3. **Saturation.** No hole from the drain reaches the plateau, and transport along it is ballistic.
4. **Source.** The source fills successive incoming wave packets independently, each with probability
$$f(E)=\frac{1}{e^{(E-\mu)/k_BT}+1},$$
where $\mu$ is the source Fermi level in hole energy. Each packet holds at most one hole.
5. **Electrostatics.** The gate voltage is free of noise, and the gate alone controls the plateau through the geometric capacitance $C_G$. With $N$ the hole density on the plateau,
$$U=U_G+\frac{q^2N}{C_G},$$
where $U_G$ is fixed by the gate voltage.
6. **Small, slow fluctuations.** I keep terms linear in the fluctuations and observe over a time $\tau$ much longer than any transit time. The ridge gives the slowest hole a nonzero velocity, so a plateau of finite length has a longest transit time.

## 2. The mean current and density

In a range $dk$ there are $g\,dk/2\pi$ states per unit length. They move past a fixed point at velocity $v$, so wave packets arrive at the rate
$$g\,v\,\frac{dk}{2\pi}=\frac{g}{h}\,d\varepsilon .$$
The velocity has cancelled. A fraction $f$ of the packets is occupied, which gives the mean current
$$I=\frac{qg}{h}\int_{\varepsilon_c}^{\infty}f(U+\varepsilon)\,d\varepsilon .$$
The density is the arrival rate divided by velocity:
$$N=\frac{g}{h}\int_{\varepsilon_c}^{\infty}\frac{f(U+\varepsilon)}{v(\varepsilon)}\,d\varepsilon .$$

Now let $U$ rise slightly. Because the ridge moves with the plateau, the lower limit $\varepsilon_c$ and the function $v(\varepsilon)$ stay the same, and only $f$ changes. Writing $f'=df/dE$ and $f_c=f(U+\varepsilon_c)$, I obtain
$$\frac{dI}{dU}=\frac{qg}{h}\int_{\varepsilon_c}^{\infty}f'\,d\varepsilon=-\frac{qg}{h}f_c ,$$
since $f$ vanishes at infinite energy. For the density,
$$\frac{dN}{dU}=-\frac{C_Q}{q^2},\qquad C_Q=\frac{q^2g}{h}\int_{\varepsilon_c}^{\infty}\frac{-f'}{v}\,d\varepsilon .$$
This $C_Q$ is the quantum capacitance of the source-injected states.

One more average is needed: the velocity of these states, averaged over $k$ with the weight $-f'$. With $dk=d\varepsilon/\hbar v$,
$$v_m=\frac{\int v\,(-f')\,dk}{\int(-f')\,dk}=\frac{f_c}{\int_{\varepsilon_c}^{\infty}(-f')\,v^{-1}\,d\varepsilon}.$$
Multiplying by $C_Q$ gives the relation that I use below:
$$C_Q\,v_m=\frac{q^2g}{h}\,f_c .$$

## 3. One extra hole and the barrier's answer

Label the wave packets that arrive above the ridge during $\tau$ by $j$. Packet $j$ has occupation $n_j$, equal to 0 or 1, and mean occupation $f_j$. The source noise is contained in the deviations $\xi_j=n_j-f_j$.

A hole of velocity $v_j$ stays on a plateau of length $L$ for a time $L/v_j$ and adds $1/L$ to the density during that time. Its contribution to the time integral of the density is $1/v_j$, whatever $L$ is. A slow hole thus acts on the barrier more strongly than a fast one.

Let $\Theta=\int_0^\tau\delta U\,dt$ be the time integral of the barrier's deviation from its mean. The integrated density deviation has two parts, the source noise and the response of the mean injection:
$$\int_0^\tau\delta N\,dt=\sum_j\frac{\xi_j}{v_j}-\frac{C_Q}{q^2}\,\Theta .$$
Static derivatives suffice here, because a delay in the response shifts it in time without changing its integral. Holes in flight at the two ends of the interval add terms that do not grow with $\tau$, and these drop out when the variance is divided by $\tau$ at the end.

Premise 5 gives $\Theta=(q^2/C_G)\int_0^\tau\delta N\,dt$. Inserting the density and collecting $\Theta$,
$$\Theta\left(1+\frac{C_Q}{C_G}\right)=\frac{q^2}{C_G}\sum_j\frac{\xi_j}{v_j}
\quad\Longrightarrow\quad
\Theta=\frac{q^2}{C_G+C_Q}\sum_j\frac{\xi_j}{v_j}.$$
Both capacitances appear in the denominator because the raised barrier admits fewer holes and so limits its own rise.

The excess number of holes delivered to the drain is the direct excess plus the change in mean injection:
$$\Delta P=\sum_j\xi_j-\frac{g}{h}f_c\,\Theta
=\sum_j\xi_j\left[1-\frac{q^2g f_c}{h\,(C_G+C_Q)}\frac{1}{v_j}\right].$$
With $q^2gf_c/h=C_Qv_m$, this becomes
$$\Delta P=\sum_j w(v_j)\,\xi_j,\qquad
w(v)=1-\frac{v_m}{v}\,r,\qquad r=\frac{C_Q}{C_G+C_Q}.$$

The weight $w$ is the net number of holes delivered per extra hole injected. For a hole with $v=v_m$ it is $1-r$. It is zero at $v=r\,v_m$ and negative below that velocity: such a slow hole keeps out, on average, more than one other hole.

## 4. The noise

The variance of one occupation is
$$\langle\xi_j^2\rangle=f_j(1-f_j)^2+(1-f_j)f_j^2=f_j(1-f_j).$$
By premise 4 the occupations are independent, so variances add with the squares of the weights. There are $g\tau\,d\varepsilon/h$ packets in $d\varepsilon$. The one-sided spectral density at low frequency is twice the variance of the delivered charge divided by $\tau$:
$$S_I=\frac{2q^2\langle\Delta P^2\rangle}{\tau}
=\frac{2q^2g}{h}\int_{\varepsilon_c}^{\infty}\left[1-\frac{v_m}{v}\,\frac{C_Q}{C_G+C_Q}\right]^2f(1-f)\,d\varepsilon .$$

This is the state-resolved result. The factor $f(1-f)$ comes from the exclusion principle in the source, and the square comes from the barrier feedback.

## 5. The sum over states

Differentiating the Fermi function gives $f(1-f)=-k_BT\,f'$. The noise and the two averages of Section 2 therefore carry the same energy weight. Define
$$M_1=\int_{\varepsilon_c}^{\infty}\frac{-f'}{v}\,d\varepsilon,\qquad
M_2=\int_{\varepsilon_c}^{\infty}\frac{-f'}{v^2}\,d\varepsilon .$$
Without feedback, $w=1$ and
$$S_0=\frac{2q^2g}{h}\,k_BT\,f_c .$$
With feedback I expand the square and use $v_m=f_c/M_1$:
$$\frac{S_I}{S_0}=1-2r\,\frac{v_mM_1}{f_c}+r^2\,\frac{v_m^2M_2}{f_c}
=1-2r+\kappa r^2,\qquad \kappa=\frac{f_cM_2}{M_1^2}.$$

The Cauchy–Schwarz inequality, applied to the functions $1$ and $1/v$ with weight $-f'$, gives $M_1^2\le f_cM_2$, hence $\kappa\ge1$. The ratio can then be written as two non-negative terms:
$$\frac{S_I}{S_0}=(1-r)^2+(\kappa-1)\,r^2 .$$
Four consequences follow.

- **Weak feedback.** If $C_Q/C_G\to0$ at fixed occupation and ridge height, then $r\to0$ and $S_I\to S_0$. The Coulomb suppression vanishes.
- **Strong feedback.** If $C_Q/C_G\to\infty$ under the same conditions, then $r\to1$ and the ratio tends to $\kappa-1$. The spread of velocities sets this remainder, because a surplus of fast holes can offset a deficit of slow ones in charge while the current still changes.
- **Condition for suppression.** For $r>0$ the noise lies below $S_0$ when $r<2/\kappa$.
- **Best case.** As a function of $r$ at fixed $\kappa$, the ratio has its minimum $1-1/\kappa$ at $r=1/\kappa$.

To compare with a measurement you will want the Fano factor $F=S_I/2qI$. The current integral is elementary:
$$I=\frac{qg}{h}\,k_BT\,\ln\!\left(1+e^{\eta_c}\right),\qquad \eta_c=\frac{\mu-U-\varepsilon_c}{k_BT}.$$
Therefore
$$F=F_0\,\frac{S_I}{S_0},\qquad F_0=\frac{f_c}{\ln(1+e^{\eta_c})}.$$
The factor $F_0$ is the exclusion principle's share. Divide your measured $F$ by it before you assign the rest to the barrier.

## 6. Why the ridge is needed

Take a parabolic subband of mass $m$, with $v=\sqrt{2\varepsilon/m}$. Then
$$M_2=\frac m2\int_{\varepsilon_c}^{\infty}\frac{-f'(U+\varepsilon)}{\varepsilon}\,d\varepsilon .$$
Near the lower limit the numerator approaches the positive constant $-f'(U)$. Each reduction of a small $\varepsilon_c$ by a factor $b$ adds an amount that tends to $\tfrac m2[-f'(U)]\ln b$. So $M_2$ grows without bound as $\varepsilon_c\to0$, while $M_1$ stays finite, because $\varepsilon^{-1/2}$ is integrable.

It follows that $\kappa$ diverges logarithmically. At any fixed $C_G$, a sufficiently low ridge would make $S_I$ exceed $S_0$. The weight of each single state is well defined without a ridge, but the total noise of this model requires a lowest velocity. 

## 7. A germanium nanowire pFET

Consider a cylindrical germanium wire with a gate all around it, at 300 K. I place the source Fermi level 25 meV above the plateau edge in hole energy. The model parameters below are assumed, except for the dielectric constant of germanium. That is the compiled bulk value at 300 K (Ioffe Institute), and I apply it inside the wire as a further premise.

| Quantity | Value | Origin |
|---|---|---|
| subband degeneracy $g$ | 2 | assumed |
| hole mass $m/m_e$, parabolic subband | 0.2 | assumed |
| ridge height $\varepsilon_c$ | 3 meV | assumed |
| radius $a$ of the hole charge | 3 nm | assumed |
| wire radius $R$ | 4 nm | assumed |
| insulator thickness $t$ | 3 nm | assumed |
| insulator dielectric constant $\kappa_i$ | 10 | assumed |
| germanium dielectric constant $\kappa_{Ge}$ | 16.2 | compiled |

**Geometric capacitance.** I represent the hole charge by a thin cylindrical shell of radius $a$ and let $U$ follow the potential there. By Gauss's law, a line charge $\lambda$ produces the field $\lambda/(2\pi\epsilon_0\kappa\rho)$ at radius $\rho$, where $\kappa$ stands here for the local dielectric constant. Integrating from the shell to the gate, through germanium and then through the insulator, gives
$$C_G=\frac{2\pi\epsilon_0}{\dfrac{\ln(R/a)}{\kappa_{Ge}}+\dfrac{\ln[(R+t)/R]}{\kappa_i}} .$$
The value is 7.55 × 10⁻¹⁰ F/m.

**Quantum capacitance.** With $x=\varepsilon/k_BT$, $x_c=\varepsilon_c/k_BT$ and $v_0=\sqrt{2k_BT/m}$, the velocity is $v=v_0\sqrt x$. The two integrals become $M_1=J_1/v_0$ and $M_2=J_2/v_0^2$, where
$$J_1=\int_{x_c}^\infty\frac{f(1-f)}{\sqrt x}\,dx,\qquad J_2=\int_{x_c}^\infty\frac{f(1-f)}{x}\,dx .$$
Numerically, $J_1$ = 0.651 and $J_2$ = 0.744, with $f_c$ = 0.701 and $v_0$ = 2.13 × 10⁵ m/s. Hence $C_Q=q^2gJ_1/(hv_0)$ is 2.37 × 10⁻¹⁰ F/m, and $v_m=v_0f_c/J_1$ is 2.30 × 10⁵ m/s.

**Weights.** The feedback fraction is $r$ = 0.239. A hole at the mean velocity $v_m$ counts with weight 0.761, and the slowest hole, just above the ridge, with weight 0.246. The weight would vanish at a kinetic energy of 1.71 meV, which lies below the ridge, so every transmitted hole has a positive weight here.

**Noise.** The velocity factor is $\kappa=f_cJ_2/J_1^2$ = 1.23, and the summed result is
$$\frac{S_I}{S_0}=1-2r+\kappa r^2 ,$$
equal to 0.593. The mean current is 2.42 × 10⁻⁶ A. The exclusion principle alone gives $F_0$ = 0.581, and barrier feedback lowers the Fano factor to $F$ = 0.344.

**Ridge height.** If I lower the ridge to 0.3 meV and recompute $C_Q$, $r$ and $\kappa$ at the same $\mu-U$, then $\kappa$ rises to 1.57 and $S_I/S_0$ becomes 0.581. The noise of this model wire therefore remains below $S_0$ for both ridge heights.